\textbf{Lecturer.} Take a polishing head with the same mass $m$ in two directions: $x$ along the motion of the pad and $y$ into the pad, both measured from steady sliding. The contact is elastic, with normal force $N=N_0+k_n y$ and stiffness $k_n>0$. The pad drags the head along $+x$ with the force $\mu N$, where $\mu\ge 0$ does not depend on speed. The motion is small enough that the contact stays closed and the sliding does not reverse. With tangential stiffness $k_1$, total normal stiffness $k_2$ (including $k_n$), cross-stiffness $k_c>0$ and no damping,
\begin{equation}\label{eq:motion}
\begin{aligned}
m\ddot x+k_1x+(k_c-\mu k_n)\,y&=0,\\
m\ddot y+k_c\,x+k_2y&=0.
\end{aligned}
\end{equation}
The spindle is statically stable without the contact: $k_1>0$ and $k_1(k_2-k_n)>k_c^2$. Define
\begin{equation}
\bar k=\frac{k_1+k_2}{2},\qquad \Delta=k_1-k_2,\qquad P=k_c(\mu k_n-k_c).
\end{equation}
Motion proportional to $e^{st}$ requires
\begin{equation}\label{eq:even}
(ms^2+k_1)(ms^2+k_2)+P=0,
\end{equation}
so $-ms^2=\bar k\pm R$ with $R=\sqrt{\Delta^2/4-P}$. These two values have a positive sum and a positive product, $k_1k_2+P$. For $P<\Delta^2/4$ both are therefore positive, and the head oscillates at constant amplitude. For $P>\Delta^2/4$ they are complex, and one oscillation grows. This is flutter, or mode-coupling chatter, and it occurs for
\begin{equation}\label{eq:mu0}
\mu>\mu_0=\frac{1}{k_n}\left[k_c+\frac{\Delta^2}{4k_c}\right].
\end{equation}

\textbf{Student.} You assumed no damping, and a damper removes energy. Doesn't that make $\mu_0$ a safe lower bound? Where did the assumption do any work?

\textbf{Lecturer.} It made Eq.~\eqref{eq:even} even in $s$. The coefficients are real too, so each root has a mirror image across the imaginary axis. A simple root on that axis is its own image and cannot leave without splitting in two. Two frequencies must therefore merge before anything grows, and Eq.~\eqref{eq:mu0} is the condition for that merger. Damping removes the mirror symmetry and lets a simple root cross the axis.

\textbf{Student.} Then put it in and show me the crossing.

\textbf{Lecturer.} Add $c_1\dot x$ to the first line of Eq.~\eqref{eq:motion} and $c_2\dot y$ to the second, with $c_1,c_2>0$. These viscous dampers act between head and frame, so $N$ is unchanged. The characteristic equation becomes
\begin{equation}\label{eq:quartic}
D(s)=(ms^2+c_1s+k_1)(ms^2+c_2s+k_2)+P=0.
\end{equation}
Set $s=i\omega$ with $\omega>0$. The imaginary part gives $c_1(k_2-m\omega^2)+c_2(k_1-m\omega^2)=0$, or
\begin{equation}\label{eq:omega}
m\omega^2=\frac{c_1k_2+c_2k_1}{c_1+c_2}.
\end{equation}
Then $k_1-m\omega^2=c_1\Delta/(c_1+c_2)$ and $k_2-m\omega^2=-c_2\Delta/(c_1+c_2)$, and the real part vanishes when $P$ equals
\begin{equation}\label{eq:Pd}
P_d=c_1c_2\left[\frac{\Delta^2}{(c_1+c_2)^2}+\omega^2\right].
\end{equation}

\textbf{Student.} That finds a root on the axis. It doesn't tell me which side is stable.

\textbf{Lecturer.} Write $D=\sum_j a_js^j$. The coefficients $a_4=m^2$, $a_3=m(c_1+c_2)$, $a_2=2m\bar k+c_1c_2$, $a_1=c_1k_2+c_2k_1$ and $a_0=k_1k_2+P$ are all positive. By the Routh--Hurwitz criterion, all solutions then decay if and only if
\begin{equation}
a_1a_2a_3-a_4a_1^2-a_0a_3^2=a_3^2\,(P_d-P)
\end{equation}
is positive. Positive coefficients also exclude a real root $s\ge0$, so the instability for $P>P_d$ is oscillatory.

Now introduce the mean damping $c=(c_1+c_2)/2$ and the imbalance $\delta=(c_1-c_2)/(c_1+c_2)$. Then $c_1c_2=(1-\delta^2)c^2$ and $m\omega^2=\bar k-\delta\Delta/2$. The damped threshold $\mu_d=(k_c+P_d/k_c)/k_n$ obeys
\begin{equation}\label{eq:shift}
\mu_d-\mu_0=-\frac{\delta^2\Delta^2}{4k_ck_n}+\frac{(1-\delta^2)\,c^2\omega^2}{k_ck_n}.
\end{equation}
No expansion in $c$ was made. At fixed $\delta$, the first correction is of order zero in the damping, and it lowers the threshold whenever $\delta\Delta\ne0$. The stabilising term is of second order.

\textbf{Student.} I object. As $c\to0$ your first term survives, yet the equations of motion return to the undamped ones. How can a vanishing damper shift the threshold by a finite amount?

\textbf{Lecturer.} Follow the growth rate. With $u=ms^2+\bar k$,
\begin{equation}
D=u^2-R^2+cs\,(2u-\delta\Delta)+(1-\delta^2)c^2s^2 .
\end{equation}
Hold $\mu<\mu_0$ fixed, so that $R>0$ and the undamped roots, at $u=\pm R$, are simple. A small displacement $s_1$ of a root changes $u^2$ by $4mus\,s_1$. Cancelling the term linear in $c$ requires $s_1=-(c/2m)[1-\delta\Delta/(2u)]$, which is real. The larger of the two growth rates is thus
\begin{equation}\label{eq:rate}
\sigma=\frac{c}{2m}\left(\frac{|\delta\Delta|}{2R}-1\right)+O(c^2).
\end{equation}
The leading term is positive for $R<|\delta\Delta|/2$, that is, for $P>(1-\delta^2)\Delta^2/4$, which is the limit of Eq.~\eqref{eq:Pd} as $c\to0$. The rate goes to zero with $c$, so the motion over any fixed time does approach the undamped motion. The threshold records the sign of the rate, and the sign of the leading term does not depend on $c$.

\textbf{Student.} The dampers still dissipate. What pays for that below $\mu_0$?

\textbf{Lecturer.} The moving pad does, through friction. The fluctuating friction force supplies the power $\mu k_n y\dot x$. In an undamped mode below $\mu_0$, $x$ and $y$ are in phase or in antiphase, and this power averages to zero. At the damped threshold put $y=Y\cos\omega t$. The normal equation gives
\begin{equation}
x=-\frac{Y}{k_c}\left[(k_2-m\omega^2)\cos\omega t-c_2\omega\sin\omega t\right],
\end{equation}
so the average over a cycle is
\begin{equation}
\langle\mu k_n y\dot x\rangle=\frac{\mu k_n\,c_2\,\omega^2Y^2}{2k_c}.
\end{equation}
The damper creates the phase shift that lets friction do work. This supply and the loss $\langle c_1\dot x^2+c_2\dot y^2\rangle$ both begin at first order in $c$, so $c$ cancels from their leading balance. Equating them in full returns Eq.~\eqref{eq:Pd}.

\textbf{Student.} Does any of this matter for a stiff spindle polishing silicon carbide?

\textbf{Lecturer.} Take a model of that machine, with the wafer and pad entering through $\mu$ and $k_n$. All parameters are assumed, so the results belong to the model and are not properties of silicon carbide. Assume $m=20$~kg, $k_1=100$~MN/m, $k_2=120$~MN/m, $k_n=60$~MN/m, $k_c=10$~MN/m, $c_1=2000$~kg/s and $c_2=500$~kg/s. The imbalance is $\delta=0.60$, and the damping ratio $\zeta=c/(2\sqrt{m\bar k})$ is $1.33$\%.

Equation~\eqref{eq:mu0} gives $\mu_0=0.3333$. In Eq.~\eqref{eq:shift} the first term subtracts $0.0600$ and the second adds $0.0097$, leaving $\mu_d=0.2830$. The threshold falls by $15.1$\%, and Eq.~\eqref{eq:omega} puts the onset of chatter at $\omega/2\pi=383$~Hz.

An assumed friction coefficient of $0.3$ lies between the two thresholds. The undamped model predicts a constant amplitude there. Solving Eq.~\eqref{eq:quartic} numerically gives a growth rate of $4.05$~s$^{-1}$, so the amplitude grows by a factor $e$ every $0.247$~s while the contact stays closed and sliding.

\textbf{Student.} Couldn't I recover the margin by balancing the dampers, or by making the spindle stiffer still?

\textbf{Lecturer.} Either can do it. Equal dampers with the same $c$ remove the first term and give $\mu_d=0.3477$, which is $4.30$\% above $\mu_0$. For the stiffness, substitute $c^2=4\zeta^2m\bar k$ in Eq.~\eqref{eq:shift}. Damping lowers the threshold when
\begin{equation}
\zeta<\zeta_*=\frac{|\delta\Delta|}{4\sqrt{(1-\delta^2)\,\bar k\,(\bar k-\delta\Delta/2)}} .
\end{equation}
Our model has $\zeta_*=3.32$\%, above its damping ratio. Triple $\bar k$ while holding $\Delta$, $k_c$, $k_n$, $\delta$ and $\zeta$ fixed. Then $\mu_0$ is unchanged, but $\zeta_*$ drops to $1.13$\%, below $\zeta$. The correction changes sign and $\mu_d$ becomes $0.3573$.

\textbf{Student.} And if I don't know $c_1$ and $c_2$, is any bound left?

\textbf{Lecturer.} Equation~\eqref{eq:Pd} makes $P_d>0$ for any two positive dampers, and $P_d\to0$ as $\delta\to\pm1$ at fixed $c$. The greatest lower bound on the threshold over all such dampers is therefore $k_c/k_n$. In our model that is $0.1667$, against the undamped value $0.3333$.